# Oxide trap depth from the gate-voltage slope of capture-to-emission ratios

## What goes wrong without the correction

A single oxide trap near a transistor channel makes the drain current jump between two levels. From the mean waiting times one can form the ratio $\tau_c/\tau_e$ of capture to emission time and see how fast its logarithm changes with gate voltage. If the whole gate-voltage change dropped across the oxide, this slope would directly give the fraction of the oxide lying between channel and trap.

Part of the change, however, moves the surface potential of the channel and shifts every trap by the same amount, whatever its depth. In the classical model computed below, a trap 1.50 nm from the channel in a 5 nm oxide appears at 2.91 nm when the gate is 1.4 V above flat band. At the same voltage a trap lying at the interface itself would appear at 2.01 nm. Even in strong inversion, at 2.2 V, the 1.50 nm trap appears at 1.67 nm.

## Conventions

"Depth" means a distance, not an energy. It is $x$, measured from the channel interface into an oxide of thickness $t$, so the gate is at $x=t$. The channel is an electron inversion layer on a p-type semiconductor.

The time $\tau_c$ is the mean time an empty trap waits before capturing an electron; $\tau_e$ is the mean time a filled trap waits before emitting it. The elementary charge $q$ is positive, and $v_T=kT/q$ is the thermal voltage.

Potentials $\phi$ are measured from the neutral semiconductor bulk, with the constant offsets present at flat band removed. The surface potential is $\psi_s=\phi(0)$. The gate has potential $V=V_G-V_{FB}$, where $V_{FB}$ is the flat-band voltage of the charge-free oxide. A prime on $\psi_s$ means a derivative with respect to gate voltage:

$$\psi_s'=\frac{d\psi_s}{dV_G},\qquad S=-v_T\,\frac{d\ln(\tau_c/\tau_e)}{dV_G}.$$

Both are dimensionless. The drain bias is small enough for the channel to have one Fermi level $E_F$, shared with the bulk.

## From times to energies

Suppose the trap exchanges electrons with the channel and not with the gate. Let the empty trap be a spin singlet and the filled trap a doublet. With $D(E)$ the density of band states per spin and $f(E)$ the Fermi function, the two rates are

$$\frac1{\tau_c}=2\int D f W_c\,dE,\qquad \frac1{\tau_e}=\int D(1-f)W_e\,dE .$$

The factor 2 appears because an electron of either spin can be captured, while a filled trap has one definite spin to emit.

For multiphonon transitions with relaxation energy $\Lambda$ and trap level $E_T$, the classical rates are

$$W_c\propto e^{-(\Lambda+E_T-E)^2/(4\Lambda kT)},\qquad W_e\propto e^{-(\Lambda-E_T+E)^2/(4\Lambda kT)},$$

with the same prefactor. Put $d=E_T-E$. Since $(\Lambda+d)^2-(\Lambda-d)^2=4\Lambda d$, division gives

$$\frac{W_c}{W_e}=e^{-d/kT},\qquad\text{so}\qquad W_e=W_c\,e^{(E_T-E)/kT}.$$

The Fermi function obeys $1-f=f\,e^{(E-E_F)/kT}$. The emission integrand therefore becomes

$$D(1-f)W_e=DfW_c\,e^{(E-E_F)/kT}e^{(E_T-E)/kT}=DfW_c\,e^{(E_T-E_F)/kT}.$$

The band energy $E$ has left the exponent, and the last factor can be taken out of the integral:

$$\frac{\tau_c}{\tau_e}=g\,e^{(E_T-E_F)/kT},\qquad g=\tfrac12. \tag{1}$$

The barriers affect each time strongly but not the ratio. Take a trap level 0.07 eV and a band edge 0.05 eV above $E_F$, and keep the prefactor fixed. Reducing $\Lambda$ from 1.2 to 0.6 eV then speeds up capture by a factor of about 320, while a quadrature test confirms (1) for both values. A different spin degeneracy changes $g$, but a constant $g$ does not affect the slope.

## From energies to the slope

An electron at potential $\phi$ has electrostatic energy $-q\phi$. If the trap level is fixed relative to the local oxide band,

$$E_T-E_F=E_0-q\phi(x), \tag{2}$$

where $E_0$ is its value at flat band. The charge of the trapped electron itself is neglected for now.

In a uniform, charge-free oxide Poisson's equation is $d^2\phi/dx^2=0$. Its solution is a straight line from $\psi_s$ at $x=0$ to $V$ at $x=t$:

$$\phi(x)=\psi_s+\frac{x}{t}(V-\psi_s). \tag{3}$$

Take the logarithm of (1), insert (2), and multiply by $-v_T$:

$$-v_T\ln\frac{\tau_c}{\tau_e}=-v_T\ln g-\frac{E_0}{q}+\phi(x). \tag{4}$$

The first two terms on the right do not depend on gate voltage, so $S=d\phi(x)/dV_G$. Differentiating (3) at fixed $x$, with $dV/dV_G=1$, gives

$$S=\psi_s'+\frac{x}{t}(1-\psi_s'). \tag{5}$$

Subtract $\psi_s'$ and divide by $1-\psi_s'$:

$$\boxed{\frac{x}{t}=\frac{S-\psi_s'}{1-\psi_s'}} \tag{6}$$

The numerator removes the shift common to all depths. The denominator is the part of the gate-voltage change that really drops across the oxide. Both corrections are needed: subtraction alone gives $t(S-\psi_s')=x(1-\psi_s')$, which is too shallow.

The uncorrected estimate $tS$ differs from the true depth by

$$tS-x=t\psi_s'+x(1-\psi_s')-x=\psi_s'(t-x). \tag{7}$$

It is too deep, most of all for traps near the channel. At the interface $S=\psi_s'$; at the gate $S=1$. Within this model a measured $S$ outside that interval by more than its uncertainty signals a violated assumption or a wrong input.

Fixed charge elsewhere in the oxide adds to (3) a function of $x$ that vanishes at both electrodes and does not depend on $V$. It drops out of (5), although it changes the value of $\psi_s'$. A positive sheet of $0.01\,e/\mathrm{nm^2}$ at 3 nm changes $\psi_s'$ at 1.8 V from 0.0856 to 0.0730, and (6) with the new value still returns 1.500 nm.

If the gate is a semiconductor with its own potential drop $\psi_p$, the oxide drop in (3) becomes $V-\psi_s-\psi_p$. The denominator of (6) is then $1-\psi_s'-d\psi_p/dV_G$. The rest of these notes assumes a metal gate.

## Computing the surface-potential slope

Let $z$ run from the interface into the semiconductor. Let $N$ be the bulk hole density, practically equal to the acceptor density, and $r=(n_i/N)^2$, with $n_i$ the intrinsic density. With Boltzmann statistics and without quantum confinement of the electrons, the charge density is

$$\rho=qN\left[e^{-\phi/v_T}-r e^{\phi/v_T}-(1-r)\right].$$

The last term is the ionized acceptors and makes the bulk neutral. Multiply Poisson's equation $\phi''=-\rho/\varepsilon_s$ by $\phi'$, where these two primes mean derivatives in $z$. The left side is the derivative of $\tfrac12\phi'^2$. Integrating from the bulk, where potential and field vanish, to the surface gives for the surface field $F$

$$\frac{F^2}{2}=\frac{qN}{\varepsilon_s}\int_0^{\psi_s}\left[1-e^{-\phi/v_T}+r(e^{\phi/v_T}-1)\right]d\phi .$$

With $u_s=\psi_s/v_T$, the integral equals $v_TB$, where

$$B=e^{-u_s}+u_s-1+r(e^{u_s}-u_s-1).$$

By Gauss's law the magnitude of the semiconductor charge per area is

$$Q_s=\varepsilon_sF=\sqrt{2qN\varepsilon_sv_TB}. \tag{8}$$

The displacement is continuous at the interface, so $\varepsilon_{ox}(V-\psi_s)/t=Q_s$. With $C_{ox}=\varepsilon_{ox}/t$,

$$V=\psi_s+\frac{Q_s}{C_{ox}}. \tag{9}$$

This equation fixes $\psi_s$ numerically. Differentiating it gives $dV/d\psi_s=1+C_s/C_{ox}$, where $C_s=dQ_s/d\psi_s$. Hence

$$\psi_s'=\frac{C_{ox}}{C_{ox}+C_s}. \tag{10}$$

For $C_s$, differentiate the square of (8). The factor $v_T$ cancels against $du_s/d\psi_s=1/v_T$:

$$C_s=\frac{qN\varepsilon_s}{Q_s}\left[1-e^{-u_s}+r(e^{u_s}-1)\right]. \tag{11}$$

In depletion the bracket is close to 1. Then $C_s\approx qN\varepsilon_s/Q_s$ is small, and much of the gate-voltage change moves the surface.

In strong inversion the electron term dominates both $B$ and the bracket. Then $C_s\approx Q_s/(2v_T)$, and with $Q_s=C_{ox}(V-\psi_s)$

$$\psi_s'\approx\frac{2v_T}{2v_T+V-\psi_s}.$$

At 2.2 V this gives $0.0517/(0.0517+1.1702)=0.042$, compared with 0.049 from (10). The difference comes from the depletion charge. Keeping it, $B\approx u_s-1+re^{u_s}$ and the bracket is $1+re^{u_s}$, so

$$C_s\approx\frac{Q_s}{2v_T}-\frac{qN\varepsilon_s}{Q_s}(u_s-2).$$

Here $u_s\approx40$, so the second term lowers $C_s$ and raises $\psi_s'$.

## Using a measured capacitance instead

The gate charge per area is $C_{ox}(V-\psi_s)$, up to a constant if there is fixed oxide charge. The quasi-static gate capacitance per area is therefore $C_g=C_{ox}(1-\psi_s')$. From (5), $1-S=(1-x/t)(1-\psi_s')$. Eliminating $1-\psi_s'$ gives

$$t-x=t\,(1-S)\,\frac{C_{ox}}{C_g}. \tag{12}$$

Equations (5) and (12) do not use the charge law of the semiconductor, so no doping profile or Boltzmann statistics is needed here. The capacitance must include the inversion-layer response and refer to the same bias and the same channel region as the trap.

## From weak to strong inversion

The model has $t=5$ nm, $x=1.5$ nm, relative permittivities 4 (oxide) and 12 (semiconductor), $N=3\times10^{17}\ \mathrm{cm^{-3}}$, $n_i=10^{10}\ \mathrm{cm^{-3}}$ and $T=300$ K. In the table, $S$ comes from a numerical solution of the nonlinear Poisson equation through oxide and semiconductor, and $\psi_s'$ from (10).

| $V$ (V) | $\psi_s'$ | $S$ | $tS$ (nm) | $x$ from (6) (nm) |
|---|---|---|---|---|
| 1.0 | 0.777 | 0.844 | 4.22 | 1.50 |
| 1.4 | 0.402 | 0.581 | 2.91 | 1.50 |
| 1.8 | 0.086 | 0.360 | 1.80 | 1.50 |
| 2.2 | 0.049 | 0.334 | 1.67 | 1.50 |

At each voltage the electrostatic relation was also tested at 0 and 4 nm, with agreement to within 0.01 nm. This tests (3)–(6) only. A real trap at 4 nm, 1 nm from a biased metal gate, would exchange electrons mainly with the gate, and (1) would not hold. Channel-only exchange can be expected only for traps well on the channel side of the oxide midpoint. A deeper trap can still give an $S$ between $\psi_s'$ and 1, so an $S$ inside that interval does not confirm the assumption.

Formula (6) works in every row, but it does not tolerate input errors equally well. At fixed $S$,

$$\frac{\partial x}{\partial\psi_s'}=t\,\frac{-(1-\psi_s')+(S-\psi_s')}{(1-\psi_s')^2}=-\frac{t(1-S)}{(1-\psi_s')^2}=-\frac{t-x}{1-\psi_s'}.$$

An error of 0.01 in $\psi_s'$ shifts the depth by $0.01\times3.5/0.951=0.04$ nm at 2.2 V, but by $0.01\times3.5/0.223=0.16$ nm at 1.0 V. An error $\delta S$ is likewise magnified to $t\,\delta S/(1-\psi_s')$. For equal input errors, strong inversion is the better place to measure depth, provided both times remain measurable. In a real inversion layer, however, the classical charge law can itself give a substantially wrong $\psi_s'$. At 2.2 V it puts the electron density at the surface near $7\times10^{19}\ \mathrm{cm^{-3}}$. This exceeds the effective density of states of the silicon conduction band, about $3\times10^{19}\ \mathrm{cm^{-3}}$, so Boltzmann statistics is no longer accurate. Confinement also splits the band into subbands and pushes the electrons away from the interface, which (8) leaves out. For a real channel, $\psi_s'$ should come from a charge model with both Fermi–Dirac statistics and quantized subbands, or (12) should be used with a measured capacitance. The table shows how the correction works; its values of $\psi_s'$ should not be carried over to a silicon device.

## Extraction from two gate voltages

Data come at finite voltage steps. Taking the difference of (3) between two voltages gives, without any derivative,

$$\frac{x}{t}=\frac{\Delta\phi-\Delta\psi_s}{\Delta V-\Delta\psi_s},\qquad \Delta\phi=-v_T\,\Delta\ln\frac{\tau_c}{\tau_e}. \tag{13}$$

Take $E_0=1.35$ eV. The model log ratio is $-0.5851$ at 2.1 V and $-3.1732$ at 2.3 V. With $v_T=0.025852$ V,

$$\Delta\phi=-0.025852\times(-3.1732+0.5851)=0.0669\ \mathrm V.$$

Equation (9) gives surface potentials of 1.02458 and 1.03445 V, so $\Delta\psi_s=0.0099$ V. Then

$$\frac xt=\frac{0.06691-0.00987}{0.20000-0.00987}=\frac{0.05704}{0.19013}=0.300,$$

and $x=1.50$ nm, or 28.3 bohr. Without the correction the result is $5\times0.06691/0.2=1.67$ nm.

Here (9) is the right source of $\Delta\psi_s$ because the data come from the same classical model. For a measured device the denominator of (13) can be taken from the capacitance instead: since $C_g=C_{ox}(1-\psi_s')$, $\Delta V-\Delta\psi_s=\int(C_g/C_{ox})\,dV_G$ between the two voltages.

The equality $\tau_c=\tau_e$ does not mark $E_T=E_F$. By (1) it occurs at $E_T-E_F=kT\ln2$ for $g=1/2$. Finding $E_0$ from the data therefore requires $g$, whereas finding $x$ does not.

## Statistical error of a fit

With several voltages, subtract $\psi_s$ from both sides of (4) and use (3):

$$y=-v_T\ln\frac{\tau_c}{\tau_e}-\psi_s=\text{constant}+\frac xt\,u,\qquad u=V-\psi_s.$$

This is a straight line in $u$ with slope $x/t$, even where $\psi_s'$ varies across the measured range.

Let each voltage supply $n$ independent dwells of each kind. An exponential dwell of mean $\tau$ has variance $\tau^2$, so the average of $n$ dwells has variance $\tau^2/n$. To leading order at large $n$, the logarithm of the average has variance $1/n$. The log ratio contains two independent averages and has variance $2/n$; thus $y$ has standard deviation $v_T\sqrt{2/n}$.

The least-squares slope is $\sum(u_i-\bar u)y_i/\sum(u_i-\bar u)^2$. It is a linear combination of independent $y_i$, so its variance is the variance of $y$ divided by $\sum(u_i-\bar u)^2$. Therefore

$$\sigma_x=\frac{t\,v_T\sqrt{2/n}}{\sqrt{\sum_i(u_i-\bar u)^2}}. \tag{14}$$

For the five voltages from 2.0 to 2.4 V in steps of 0.1 V, the values in the numerical output give a root-sum-square spread of $u$ of 0.3005 V. With $n=1000$,

$$\sigma_x=\frac{5\times0.025852\times0.04472}{0.3005}=0.019\ \mathrm{nm}.$$

Simulated dwell times show the same spread. Longer records reduce this random error. They would not remove the 0.17 nm error of the uncorrected two-voltage estimate, which is systematic.

## The charge of the trapped electron

Equation (2) treats the electron as a probe that leaves the potential unchanged. To test this, smear it into a sheet of area $A$ at depth $x$ and charge the sheet gradually to $-\lambda q$, with $0\le\lambda\le1$. Let $\phi_\lambda$ be the potential at the sheet, and let $E_0$ now exclude the sheet's own electrostatic energy. At fixed gate voltage the free-energy change on capture, relative to the Fermi level, is

$$\Delta\Omega=E_0-q\int_0^1\phi_\lambda\,d\lambda .$$

It replaces $E_T-E_F$ in (1), so $S=\int_0^1(\partial\phi_\lambda/\partial V)\,d\lambda$.

This slope has a direct meaning. Let $Q_G$ be the total gate charge on area $A$. The free energy at fixed gate charge changes by $V\,dQ_G+(E_0-q\phi_\lambda)d\lambda$. Subtracting $VQ_G$ gives

$$d\Omega=-Q_G\,dV+(E_0-q\phi_\lambda)\,d\lambda .$$

Equality of the mixed second derivatives requires $\partial Q_G/\partial\lambda=q\,\partial\phi_\lambda/\partial V$. Integrating over $\lambda$,

$$S=\frac{Q_G(\text{filled})-Q_G(\text{empty})}{q}. \tag{15}$$

In this mean-field sheet model, $S$ is the gate-charge jump on capture in units of $q$, including the nonlinear response. For $A=2500\ \mathrm{nm^2}$ at 1.4 V the jump is 0.5877, in agreement with the separately computed free-energy slope, while the linear value is 0.5813. Inserting 0.5877 and $\psi_s'=0.4018$ into (6) gives an apparent depth of 1.55 nm instead of 1.50 nm. At 2.2 V the shift in this sheet model is less than 0.01 nm.

The direction of the shift follows from Gauss's law. Between sheet and gate the displacement is $Q_s+\lambda q/A$; between channel and sheet it is $Q_s$. Adding the voltage drops,

$$V=\psi_s+\frac{Q_s}{C_{ox}}+\frac{\lambda q(t-x)}{A\varepsilon_{ox}}.$$

The semiconductor thus responds as if the gate voltage had been reduced by the last term. With $\varepsilon_{ox}=5\times0.04421=0.221\ e/(\mathrm{V\,nm})$, the full reduction is $3.5/(2500\times0.221)=0.0063$ V. Around 1.4 V, $\psi_s'$ rises as gate voltage falls, so its average during charging exceeds the empty-trap value. Equation (5) then gives a larger $S$, and (6) with the empty-trap $\psi_s'$ gives too large a depth. At 1.0 V, where the depletion charge dominates, $\psi_s'$ rises with gate voltage and the shift has the opposite sign.

A real trapped electron is a point charge and disturbs the channel most strongly next to itself. Its image energy depends on how well the channel screens it, and so on gate voltage. The sheet keeps only the laterally uniform part of this energy, which falls as $1/A$, and misses the local part. The sheet shifts are therefore not error estimates: for a point charge the shift can be several times larger, and it need not be negligible against the statistical error (14) even in strong inversion.

## When the depth formula fails

If the trap also exchanges electrons with the gate, a biased device has two different Fermi levels, and (1) no longer follows. In a layered dielectric such as SiO$_2$ under a high-permittivity oxide, (3) is only piecewise linear, and (6), (12) and (13) return the fraction of the oxide voltage drop, $\int_0^x ds/\varepsilon\,\big/\int_0^t ds/\varepsilon$, not $x/t$. For 1 nm of permittivity 4 under 4 nm of permittivity 22, a trap at 1 nm gives $0.25/(0.25+0.182)=0.58$ instead of 0.20, and the layer thicknesses and permittivities are needed to convert it. With a large drain bias, the local channel potential and Fermi level must replace the single values used here. If another trap inside the oxide changes its mean occupation with gate voltage, its charge is not fixed and (5) no longer holds. Traps at the interface itself leave (5) intact, but they change $\psi_s'$, and (10) does not include them; (6) then needs a value of $\psi_s'$ that does. If the captured electron takes the defect through further long-lived states, the two observed waiting times need not obey the two-state relation (1). In all these cases (6) with $\psi_s'$ from (10) still returns a number, but that number is not established as the depth.

## Computed values

```
thermal voltage kT/q = 0.025852 V
oxide thickness = 5.0 nm, true trap depth = 1.5 nm
oxide capacitance = 0.04421 e/(V nm^2)
capture rate, relaxation 0.6 eV over 1.2 eV = 323 (ratio)
V_G-V_FB(V) psi_s(V) dpsi/dV   S      Cg/Cox  tS(nm) depth(nm)
   1.0      0.6450   0.7772   0.8440 0.2228  4.220  1.500
   1.4      0.9356   0.4018   0.5813 0.5982  2.906  1.500
   1.8      1.0042   0.0856   0.3599 0.9144  1.800  1.500
   2.2      1.0298   0.0492   0.3344 0.9508  1.672  1.500
fixed sheet 0.01 e/nm^2 at 3 nm, 1.8 V: dpsi/dV = 0.0730, depth = 1.500 nm
one electron smeared over 2500 nm^2:
  1.4 V: gate-charge jump = 0.5877 e, free-energy S = 0.5878, linear S = 0.5813, apparent depth = 1.554 nm
  2.2 V: gate-charge jump = 0.3345 e, free-energy S = 0.3345, linear S = 0.3344, apparent depth = 1.501 nm
trap level above Fermi level at flat band = 1.35 eV
  2.0 V: psi_s = 1.01875 V, ln(tau_c/tau_e) = 0.7333
  2.1 V: psi_s = 1.02458 V, ln(tau_c/tau_e) = -0.5851
  2.2 V: psi_s = 1.02977 V, ln(tau_c/tau_e) = -1.8860
  2.3 V: psi_s = 1.03445 V, ln(tau_c/tau_e) = -3.1732
  2.4 V: psi_s = 1.03872 V, ln(tau_c/tau_e) = -4.4492
2.1 to 2.3 V: change of psi_s = 0.00987 V, of trap potential = 0.06691 V
uncorrected depth = 1.673 nm
corrected depth = 1.500 nm = 28.35 bohr
dwells of each kind per voltage = 1000, simulated records = 4000
first simulated record: depth = 1.497 nm
mean fitted depth = 1.5001 nm
spread: simulated = 0.0192 nm, formula = 0.0192 nm
```
